Föppl–von Kármán energy and the Ginzburg wavevector of a free two-dimensional crystal

A free atomic sheet ripples thermally. Bending sets the ripple height in harmonic theory, but ripples running in different directions together also stretch the sheet, and this couples ripples of different wavelength. The derivation below finds the energy of the height field alone, the first correction to the bending rigidity, and the wavevector q* at which that correction equals the bare rigidity.

1. Premises and conventions

The sheet is a classical continuum at temperature T, flat in its ground state and free of external stress. It has a threefold axis normal to its plane, and its energy is unchanged when the height h is replaced by −h. Coupling of strain to electric polarisation is left out.

Indices a, b take the values x and y, and repeated indices are summed. The reference area is S, with periodic boundary conditions for h and for the in-plane displacement u_a, apart from a uniform strain that is free to adjust. Fourier components are defined by

h(r) = Σ_q h_q exp(iq·r), with h_−q = h_q*.

The component h_0 is a rigid translation and is set to zero. For two plane vectors, a×b means a_x b_y − a_y b_x. A hat marks a unit vector.

2. Strain and energy

A point at r moves to (r + u, h). The squared length of a line element changes by 2u_ab dr_a dr_b, where

2u_ab = ∂_a u_b + ∂_b u_a + ∂_a h ∂_b h + ∂_a u_c ∂_b u_c.

Slopes are taken as small, and displacement gradients as being of second order in the slope. The last term is then of fourth order and is dropped:

u_ab = ½(∂_a u_b + ∂_b u_a) + A_ab, with A_ab = ½ ∂_a h ∂_b h.

The stretching energy is taken quadratic in u_ab. Split the strain into its trace and w = u_xx − u_yy + 2i u_xy. A rotation by an angle α leaves the trace unchanged and multiplies w by a phase of magnitude 2α. For a third of a turn, the product of trace and w changes phase by two thirds of a turn, and w² by four thirds. Neither is a whole number of turns, so neither term is allowed. The squared trace and |w|² remain, which requires two constants, λ and μ.

The same argument for the curvatures ∂_a∂_b h leaves (∇²h)² and the determinant of ∂_a∂_b h. The integral of the determinant is S Σ_q (q_x² q_y² − q_x² q_y²)|h_q|² = 0. Hence

F = ∫ d²r [ (κ/2)(∇²h)² + μ u_ab u_ab + (λ/2)(u_aa)² ].

This is the Föppl–von Kármán energy. Stability requires κ > 0, μ > 0 and λ + μ > 0.

3. Eliminating the in-plane displacements

The stretching energy is a sum over wavevectors k:

S Σ_k [ μ u_ab(k) u_ab(k)* + (λ/2)|u_aa(k)|² ].

For k = 0, the free uniform strain shifts all three strain components independently. Integrating over it gives a constant that does not depend on h, so the k = 0 term drops out.

For k ≠ 0, use axes along k (index l) and perpendicular to k (index t):

u_ll = ik u_l + A_ll
u_lt = (i/2)k u_t + A_lt
u_tt = A_tt.

The displacement u_t shifts u_lt freely, and its Gaussian integral gives another constant. The displacement u_l makes s = u_ll a free variable. What remains is, for each k,

μ|s|² + μ|A_tt|² + (λ/2)|s + A_tt|².

Completing the square gives

(μ + λ/2) |s + λA_tt/(2μ + λ)|² + (Y/2)|A_tt|²,

Y = 4μ(μ + λ)/(2μ + λ).

The coefficient of the first square is positive, because 2μ + λ = μ + (μ + λ). Integrating over s therefore gives a constant and leaves the second term. The component u_tt cannot relax, since no in-plane displacement at wavevector k enters it.

With the transverse projector Pᵀ_ab(k) = δ_ab − k_a k_b/k², the surviving component is A_tt(k) = ½ Pᵀ_ab(k)(∂_a h ∂_b h)_k. The energy of the height field is thus

F_h = ∫ d²r [ (κ/2)(∇²h)² + (Y/8)(Pᵀ_ab ∂_a h ∂_b h)² ],

where the projector acts on each Fourier component and the k = 0 component of the second bracket is omitted. The constant Y is the two-dimensional Young modulus, in force per length.

4. Harmonic fluctuations

The bending term is F_0 = (Sκ/2) Σ_q q⁴|h_q|². The wavevectors q and −q describe the same complex amplitude, so together they contribute Sκq⁴|h_q|². Equipartition gives kT/2 to each of the real and imaginary parts, where k in the product kT is Boltzmann's constant. Therefore

G_0(q) = ⟨|h_q|²⟩_0 = kT/(Sκq⁴).

5. The stretching term in Fourier components

Let B_k be the k component of Pᵀ_ab ∂_a h ∂_b h, and let t̂ be the unit vector perpendicular to k. The two derivatives give

B_k = −Σ_p (t̂·p)(t̂·(k − p)) h_p h_(k−p).

Since t̂·k = 0, the second factor equals −t̂·p. Also (t̂·p)² = (k̂×p)². Hence

B_k = Σ_p (k̂×p)² h_p h_(k−p),

F_1 = (SY/8) Σ_(k≠0) |B_k|².

6. First-order perturbation theory

Expanding the Boltzmann factor to first order in F_1 gives

⟨|h_q|²⟩ = G_0(q) − (1/kT)[ ⟨|h_q|² F_1⟩_0 − G_0(q)⟨F_1⟩_0 ].

The averages on the right are Gaussian, so Wick's theorem reduces them to products of pair averages. The subtraction removes every pairing in which h_q is paired with h_−q. In the others, these two amplitudes pair with two of the four amplitudes in F_1, and the last two pair with each other.

The last two cannot both come from B_k. Their wavevectors add up to k, whereas a nonzero pair average needs a sum of zero, and k = 0 is omitted. The same holds for B_k*. One amplitude is therefore left over from each factor. There are 4 partners for h_q and then 2 for h_−q, which makes 8 pairings.

Take the pairing with p = −q in B_k. Its vertex factor is (k̂×q)², and the amplitude left over has wavevector k + q. The conjugate factor contributes the same vertex factor. The other pairings give the same sum, because k̂×(k + q) = k̂×q and because k may be renamed −k. The bracket is therefore

SY G_0(q)² Σ_(k≠0) (k̂×q)⁴ G_0(|q + k|).

Define the effective rigidity by ⟨|h_q|²⟩ = kT/(Sκ(q)q⁴). Inverting the first-order result, again to first order in Y, gives

κ(q) = κ + (kT Y/κ)(1/S) Σ_(k≠0) (k̂×q̂)⁴/|q + k|⁴.

For large S at fixed q, (1/S)Σ_k becomes ∫ d²k/(2π)². The integrand is bounded: k̂×q = k̂×(q + k) implies |k̂×q| ≤ |q + k|, so the integrand never exceeds 1/q⁴. At large k it falls at least as fast as a constant times 1/k⁴, so the integral converges.

7. The integral

Let θ be the angle between k and q, and set k = qx. Then

∫ d²k/(2π)² (k̂×q̂)⁴/|q + k|⁴ = [1/(4π²q²)] ∫₀^∞ x J(x) dx,

J(x) = ∫₀^2π sin⁴θ/D² dθ, with D = 1 + x² + 2x cos θ.

Take x < 1 first. The imaginary part of exp(iθ)/(1 + x exp(iθ)) is sin θ/D. Its geometric series gives

sin θ/D = Σ_(n≥1) (−x)^(n−1) sin nθ.

Multiply by sin θ and use sin θ sin nθ = ½[cos (n−1)θ − cos (n+1)θ]. Collecting equal cosines yields

sin²θ/D = ½[ 1 − x cos θ − (1 − x²) Σ_(m≥2) (−x)^(m−2) cos mθ ].

Squaring and integrating over a full turn, with Parseval's theorem, gives

J(x) = π/2 + (π/4)[ x² + (1 − x²)² Σ_(j≥0) x^(2j) ].

The geometric sum is 1/(1 − x²), so the bracket equals x² + 1 − x² = 1, and J(x) = 3π/4.

For x > 1, D(x) = x² D(1/x), and hence J(x) = 3π/(4x⁴). The radial integral is

∫₀^∞ x J(x) dx = (3π/4)[ ∫₀^1 x dx + ∫₁^∞ x⁻³ dx ] = (3π/4)(½ + ½) = 3π/4.

Dividing by 4π²q² gives 3/(16πq²).

If the integral stops at k = K with K > q, the second part becomes ½ − q²/(2K²). Wavevectors k above K thus supply the share q²/(2K²) of the full integral.

8. Result: the Ginzburg wavevector

The effective rigidity to first order is

κ(q) = κ + 3kT Y/(16πκq²) = κ[1 + (q*/q)²],

q* = √[3kT Y/(16πκ²)].

At q = q* the correction equals the bare rigidity. The corresponding first-order height fluctuation is

⟨|h_q|²⟩ = G_0(q)[1 − (q*/q)²].

For q much larger than q* the correction is small and the harmonic result stands at this order. For q < q* the right-hand side is negative, which a mean square cannot be. The expansion about the harmonic theory, cut at first order, has then failed. The wavevector q* marks this crossover. It grows as √T and √Y and falls as 1/κ.

9. Numerical illustration: a model of monolayer hBN at room temperature

Take a free sheet at T = 300 K as a model of monolayer hexagonal boron nitride (hBN). Its parameters are assumed: κ = 1 eV, μ = 120 N/m and λ = 60 N/m. The results belong to this model.

Step 1. The Young modulus is Y = 4μ(μ + λ)/(2μ + λ) = 288 N/m.

Step 2. The thermal energy is kT = 25.9 meV.

Step 3. The Ginzburg wavevector is q* = √[3kT Y/(16πκ²)] = 1.67 nm⁻¹. The corresponding wavelength is 2π/q* = 3.77 nm.

Step 4. Assume that the continuum description holds up to K = 10 nm⁻¹. This exceeds q*, and wavevectors k above K supply 1.4 % of the integral at q = q*.

Step 5. Compare two ripple wavelengths through the ratio (q*/q)²:

Wavelength 2 nm: (q*/q)² = 0.281
Wavelength 20 nm: (q*/q)² = 28.1

At the shorter wavelength the correction is smaller than the bare rigidity, and the first-order formula gives κ(q) = 1.28 eV. At the longer wavelength the correction exceeds the bare rigidity, and the first-order height fluctuation is negative. The ratio there signals the failure of the expansion and does not supply a value of the rigidity. In this model, a calculation of ripples longer than 3.77 nm has to include the stretching term beyond first order.